# Zinc-Blende Valence Maximum and the Natural Valence Band Offset: test program

```python
"""
Zinc-blende valence maximum and natural valence offset.
Result under test, for p energies e_c (cation) and e_a (anion):
    E_v = (e_c + e_a)/2 - sqrt(((e_c - e_a)/2)**2 + V**2)
    V   = 4/3 V_pp_sigma + 8/3 V_pp_pi
    offset = E_v(A) - E_v(B), common vacuum zero, no interface dipole.
W = 4/3 (V_pp_sigma - V_pp_pi) governs the band along [100].
Energies in eV, lengths in nm. d is the bond length, a the cubic edge.
Model parameters are round numbers in the rough regime of an InGaAs
channel (A) and a lattice-matched InP barrier (B).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from pyscf import gto

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
ETA = dict(ss=-1.40, sp=1.84, sigma=3.24, pi=-0.81)
BONDS = np.array([[1, 1, 1], [1, -1, -1],
                  [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
A = dict(sc=-10.8, pc=-5.5, sa=-18.9, pa=-9.0, d=0.254, soc=0.3, soa=0.4)
B = dict(sc=-10.1, pc=-5.4, sa=-19.2, pa=-9.5, d=0.254, soc=0.4, soa=0.1)


def bond_integrals(d, eta=ETA):
    return {name: x * HBAR2_OVER_M / d**2 for name, x in eta.items()}


def bond_block(u, v):
    """Coupling of (s,x,y,z) at the origin to (s,x,y,z) at direction u."""
    h = np.zeros((4, 4))
    h[0, 0] = v["ss"]
    h[0, 1:] = u * v["sp"]
    h[1:, 0] = -u * v["sp"]
    h[1:, 1:] = np.outer(u, u) * (v["sigma"] - v["pi"]) + np.eye(3) * v["pi"]
    return h


def hamiltonian(m, k, eta=ETA):
    """8x8 Bloch matrices; k has shape (n,3), in units of 1/d."""
    v = bond_integrals(m["d"], eta)
    blocks = np.array([bond_block(u, v) for u in BONDS])
    cross = np.einsum("nj,jab->nab", np.exp(1j * k @ BONDS.T), blocks)
    h = np.zeros((len(k), 8, 8), complex)
    h[:, :4, 4:] = cross
    h[:, 4:, :4] = np.conj(np.swapaxes(cross, 1, 2))
    onsite = [m["sc"]] + [m["pc"]] * 3 + [m["sa"]] + [m["pa"]] * 3
    h[:, range(8), range(8)] = onsite
    return h


def lattice_couplings(d, eta=ETA):
    v = bond_integrals(d, eta)
    return (4 * v["sigma"] + 8 * v["pi"]) / 3, 4 * (v["sigma"] - v["pi"]) / 3


def root_term(pc, pa, coupling):
    return np.sqrt(((pc - pa) / 2)**2 + coupling**2)


def valence_top(pc, pa, coupling):
    return (pc + pa) / 2 - root_term(pc, pa, coupling)


GAMMA = np.zeros((1, 3))
V, W = lattice_couplings(A["d"])
top = {n: valence_top(m["pc"], m["pa"], V) for n, m in (("A", A), ("B", B))}
R = {n: root_term(m["pc"], m["pa"], V) for n, m in (("A", A), ("B", B))}
offset = top["A"] - top["B"]
edge = 4 * A["d"] / np.sqrt(3)

# Bond sum tested on real two-centre integrals of Gaussian orbitals
basis = {"H": [[0, [0.5, 1.0]], [1, [0.4, 1.0]]]}
length = 3.0
pair = gto.M(atom=[["H", (0, 0, 0)], ["H", (0, 0, length)]],
             basis=basis, unit="Bohr", verbose=0)
kin = pair.intor("int1e_kin")
sigma_int, pi_int = kin[3, 7], kin[1, 5]
cluster = gto.M(atom=[["H", (0, 0, 0)]]
                + [["H", tuple(length * u)] for u in BONDS],
                basis=basis, unit="Bohr", spin=1, verbose=0)
kin = cluster.intor("int1e_kin")
total = sum(kin[:4, 4 * j:4 * j + 4] for j in range(1, 5))
assert abs(sigma_int) > 1e-3 and abs(pi_int) > 1e-3
assert np.allclose(total[1:, 1:],
                   np.eye(3) * (4 * sigma_int + 8 * pi_int) / 3, atol=1e-9)
assert np.allclose(total[0, 1:], 0, atol=1e-9)
assert np.allclose(total[1:, 0], 0, atol=1e-9)

# Gamma levels and orbital weights from full diagonalization
anion_weight, anti_s = {}, {}
for name, m in (("A", A), ("B", B)):
    levels, vectors = np.linalg.eigh(hamiltonian(m, GAMMA)[0])
    assert np.allclose(levels[1:4], top[name], atol=1e-10)
    assert levels[4] > levels[3] + 0.1
    anti_s[name] = levels[4]
    anion_weight[name] = np.sum(abs(vectors[5:8, 3])**2)
    formula = 0.5 * (1 + (m["pc"] - m["pa"]) / (2 * R[name]))
    assert abs(anion_weight[name] - formula) < 1e-10
# A very deep cation s level puts antibonding s below p: no gap remains
inverted = np.linalg.eigvalsh(hamiltonian(dict(A, sc=-20.0), GAMMA)[0])
assert abs(inverted[4] - inverted[3]) < 1e-9

# Doublet along [100]
for theta in np.linspace(0.1, np.pi / 2, 7):
    k = np.array([[theta * np.sqrt(3), 0, 0]])
    levels = np.linalg.eigvalsh(hamiltonian(A, k)[0])
    coupling = np.sqrt((V * np.cos(theta))**2 + (W * np.sin(theta))**2)
    doublet = valence_top(A["pc"], A["pa"], coupling)
    assert np.sort(abs(levels - doublet))[1] < 1e-9
doublet_x = valence_top(A["pc"], A["pa"], W)

# Gamma is the maximum of the fourth band: zone mesh and small wavevectors
n_mesh = 16
frac = np.stack(np.meshgrid(*[np.arange(n_mesh) / n_mesh] * 3,
                            indexing="ij"), -1).reshape(-1, 3)
recip = 2 * np.pi * np.sqrt(3) / 4 * np.array([[-1, 1, 1], [1, -1, 1],
                                                [1, 1, -1]])
rng = np.random.default_rng(1)
small_k = rng.normal(size=(1000, 3))
small_k *= 0.1 / np.linalg.norm(small_k, axis=1)[:, None]
k_points = np.vstack([frac[1:] @ recip, small_k])
for name, m in (("A", A), ("B", B)):
    band = np.linalg.eigvalsh(hamiltonian(m, k_points))[:, 3]
    assert band.max() < top[name]
# With the sign of the pi coupling reversed the maximum leaves Gamma
flipped = dict(ETA, pi=-ETA["pi"])
band = np.linalg.eigvalsh(hamiltonian(A, k_points, flipped))[:, 3]
gamma_flipped = np.linalg.eigvalsh(hamiltonian(A, GAMMA, flipped)[0])[3]
assert band.max() > gamma_flipped + 0.1


def superlattice(n):
    """Periodic (n cells A)/(n cells B), growth along x, k_parallel = 0.
    The orbital (y+z)/sqrt(2) forms a closed chain of alternating bonds."""
    u = np.array([0, 0, 1, 1]) / np.sqrt(2)
    v = bond_integrals(A["d"])
    hop = [u @ bond_block(b, v) @ u for b in BONDS]
    forward, back = hop[0] + hop[1], hop[2] + hop[3]
    h = np.zeros((4 * n, 4 * n))
    for i in range(2 * n):
        m = A if i < n else B
        c, an, nxt = 2 * i, 2 * i + 1, (2 * i + 2) % (4 * n)
        h[c, c], h[an, an] = m["pc"], m["pa"]
        h[c, an] = h[an, c] = forward
        h[an, nxt] = h[nxt, an] = back
    e, vec = np.linalg.eigh(h)
    e, vec = e[:2 * n], vec[:, :2 * n]          # bonding half
    weight_b = np.sum(vec[2 * n:]**2, axis=0)
    edge_b = e[weight_b > 0.5].max()
    return e[-1], edge_b, weight_b[-1], vec[:, -1]


steps = {}
for n_cells in (100, 200):
    e_a, e_b, weight_in_b, state = superlattice(n_cells)
    steps[n_cells] = e_a - e_b
assert weight_in_b < 0.01
assert abs(e_a - top["A"]) < 5e-3 and abs(e_b - top["B"]) < 5e-3
assert abs(steps[200] - offset) < 5e-3          # confinement energies of the two states nearly cancel


def decay_constant(energy):
    mean_b = (B["pc"] + B["pa"]) / 2
    s2 = (R["B"]**2 - (mean_b - energy)**2) / (W**2 - V**2)
    return 4 / edge * np.arcsinh(np.sqrt(s2))


anions_b = abs(state[2 * n_cells + 1::2])
measured_decay = np.log(anions_b[3] / anions_b[11]) / (8 * edge / 2)
assert abs(measured_decay / decay_constant(e_a) - 1) < 1e-3
decay_length = 1 / decay_constant(top["A"])

# Anion and cation contributions at equal coupling
w_a = (anion_weight["A"] + anion_weight["B"]) / 2
part_a = w_a * (A["pa"] - B["pa"])
part_c = (1 - w_a) * (A["pc"] - B["pc"])
assert abs(part_a + part_c - offset) < 2e-3

# Spin-orbit coupling: explicit spinful p matrix against shifted energies
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l_dot_s = sum(np.kron(-1j * levi[i], pauli[i] / 2) for i in range(3))
top_so, split_so = {}, {}
for name, m in (("A", A), ("B", B)):
    one = np.eye(6)
    h = np.block([[m["pc"] * one + 2 * m["soc"] / 3 * l_dot_s, V * one],
                  [V * one, m["pa"] * one + 2 * m["soa"] / 3 * l_dot_s]])
    levels = np.linalg.eigvalsh(h)
    top_so[name], split_so[name] = levels[5], levels[5] - levels[0]
    shifted = valence_top(m["pc"] + m["soc"] / 3, m["pa"] + m["soa"] / 3, V)
    assert np.allclose(levels[2:6], shifted, atol=1e-10)
offset_so = top_so["A"] - top_so["B"]

# Bond-length derivative against diagonalization at changed d
slope = {n: 2 * V**2 / R[n] for n in "AB"}
for name, m in (("A", A), ("B", B)):
    hi, lo = [np.linalg.eigvalsh(hamiltonian(dict(m, d=m["d"] * s),
                                             GAMMA)[0])[3]
              for s in (1.0001, 0.9999)]
    assert abs((hi - lo) / 2e-4 - slope[name]) < 1e-4
bond_error = 0.01 * slope["B"]
expansion = 5e-6 * 100
v_hot = lattice_couplings(A["d"] * (1 + expansion))[0]
hot = [valence_top(m["pc"], m["pa"], v_hot) for m in (A, B)]

# Error of the coupling common to both materials
offset_v = [valence_top(A["pc"], A["pa"], s * V)
            - valence_top(B["pc"], B["pa"], s * V) for s in (0.85, 1.15)]

# Interface dipole: numerical Poisson solution against the sheet formula
transfer = 0.01
dipole = transfer * const.e / (2 * const.epsilon_0 * edge * 1e-9)
z = np.linspace(-0.5, 0.5, 20001) * 1e-9
gap, width = edge / 4 * 1e-9, 0.02e-9
sheet = transfer * const.e / ((edge * 1e-9)**2 / 2)


def smeared(z0):
    return np.exp(-(z - z0)**2 / (2 * width**2)) / (width * np.sqrt(2*np.pi))


rho = sheet * (smeared(gap / 2) - smeared(-gap / 2))
field = cumulative_trapezoid(rho, z, initial=0) / const.epsilon_0
potential = -cumulative_trapezoid(field, z, initial=0)
assert abs(potential[-1] / dipole - 1) < 1e-4

# Alignment of mean hybrid energies, one estimate of the screened limit
hybrid = {n: np.trace(hamiltonian(m, GAMMA)[0]).real / 8
          for n, m in (("A", A), ("B", B))}
offset_hybrid = (top["A"] - hybrid["A"]) - (top["B"] - hybrid["B"])

# Equal second-neighbour p couplings, taken as a tenth of the first ones
v1 = bond_integrals(A["d"])
v2 = {name: 0.1 * x for name, x in v1.items()}
second = [np.array(p) / np.sqrt(2) for p in np.ndindex(3, 3, 3)]
second = [p - 1 / np.sqrt(2) for p in second]
second = [p for p in second if abs(p @ p - 1) < 1e-9]
assert len(second) == 12
shift_matrix = sum(bond_block(u, v2)[1:, 1:] for u in second)
second_shift = 4 * v2["sigma"] + 8 * v2["pi"]
assert np.allclose(shift_matrix, second_shift * np.eye(3), atol=1e-10)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


for name, m in (("A", A), ("B", B)):
    show(f"{name} cation p energy", m["pc"], "eV", 1)
    show(f"{name} anion p energy", m["pa"], "eV", 1)
    show(f"{name} cation s energy", m["sc"], "eV", 1)
    show(f"{name} anion s energy", m["sa"], "eV", 1)
show("bond length d, both", A["d"], "nm")
show("cubic edge a", edge, "nm", 4)
show("hbar^2/m", HBAR2_OVER_M, "eV nm^2", 5)
show("hbar^2/(m d^2)", HBAR2_OVER_M / A["d"]**2, "eV", 4)
show("V_pp_sigma", v1["sigma"], "eV", 4)
show("V_pp_pi", v1["pi"], "eV", 4)
show("coefficient eta of V", V * A["d"]**2 / HBAR2_OVER_M, "")
show("lattice coupling V", V, "eV", 4)
show("lattice coupling W", W, "eV", 4)
for name in "AB":
    show(f"{name} square-root term R", R[name], "eV", 4)
    show(f"{name} valence maximum", top[name], "eV", 4)
    show(f"{name} anion weight", anion_weight[name], "")
    show(f"{name} antibonding s level", anti_s[name], "eV")
show("A doublet at X", doublet_x, "eV")
show("natural valence offset A-B", offset, "eV", 4)
show("natural valence offset A-B", 1000 * offset, "meV", 1)
show("anion part of offset", part_a, "eV", 4)
show("cation part of offset", part_c, "eV", 4)
show("superlattice step, 100+100 cells", steps[100], "eV", 4)
show("superlattice step, 200+200 cells", steps[200], "eV", 4)
show("shift on doubling", 1000 * (steps[200] - steps[100]), "meV", 2)
show("decay length of A edge state in B", decay_length, "nm")
for name, m in (("A", A), ("B", B)):
    show(f"{name} cation atomic spin-orbit", m["soc"], "eV", 1)
    show(f"{name} anion atomic spin-orbit", m["soa"], "eV", 1)
    show(f"{name} crystal spin-orbit splitting", split_so[name], "eV")
show("offset with spin-orbit", offset_so, "eV")
show("charge transfer per interface atom", transfer, "e", 2)
show("dipole step from that transfer", dipole, "eV")
show("A mean hybrid energy", hybrid["A"], "eV")
show("B mean hybrid energy", hybrid["B"], "eV")
show("offset with hybrids aligned", offset_hybrid, "eV")
show("B edge shift, 1% longer bond, linear estimate", bond_error, "eV")
show("offset with V reduced 15%", offset_v[0], "eV")
show("offset with V raised 15%", offset_v[1], "eV")
show("common second-neighbour shift (10%)", second_shift, "eV")
show("bond expansion, 100 K at 5e-6/K", 100 * expansion, "%", 2)
show("A edge shift from it", 1000 * (hot[0] - top["A"]), "meV", 2)
show("offset shift from it", 1000 * (hot[0] - hot[1] - offset), "meV", 2)
print("all tests passed")
```

Printed output:

```
A cation p energy: -5.5 eV
A anion p energy: -9.0 eV
A cation s energy: -10.8 eV
A anion s energy: -18.9 eV
B cation p energy: -5.4 eV
B anion p energy: -9.5 eV
B cation s energy: -10.1 eV
B anion s energy: -19.2 eV
bond length d, both: 0.254 nm
cubic edge a: 0.5866 nm
hbar^2/m: 0.07620 eV nm^2
hbar^2/(m d^2): 1.1811 eV
V_pp_sigma: 3.8268 eV
V_pp_pi: -0.9567 eV
coefficient eta of V: 2.160
lattice coupling V: 2.5512 eV
lattice coupling W: 6.3779 eV
A square-root term R: 3.0937 eV
A valence maximum: -10.3437 eV
A anion weight: 0.783
A antibonding s level: -7.094 eV
B square-root term R: 3.2728 eV
B valence maximum: -10.7228 eV
B anion weight: 0.813
B antibonding s level: -6.622 eV
A doublet at X: -13.864 eV
natural valence offset A-B: 0.3791 eV
natural valence offset A-B: 379.1 meV
anion part of offset: 0.3990 eV
cation part of offset: -0.0202 eV
superlattice step, 100+100 cells: 0.3790 eV
superlattice step, 200+200 cells: 0.3791 eV
shift on doubling: 0.04 meV
decay length of A edge state in B: 0.567 nm
A cation atomic spin-orbit: 0.3 eV
A anion atomic spin-orbit: 0.4 eV
A crystal spin-orbit splitting: 0.378 eV
B cation atomic spin-orbit: 0.4 eV
B anion atomic spin-orbit: 0.1 eV
B crystal spin-orbit splitting: 0.157 eV
offset with spin-orbit: 0.453 eV
charge transfer per interface atom: 0.01 e
dipole step from that transfer: 0.154 eV
A mean hybrid energy: -9.150 eV
B mean hybrid energy: -9.250 eV
offset with hybrids aligned: 0.279 eV
B edge shift, 1% longer bond, linear estimate: 0.040 eV
offset with V reduced 15%: 0.398 eV
offset with V raised 15%: 0.363 eV
common second-neighbour shift (10%): 0.765 eV
bond expansion, 100 K at 5e-6/K: 0.05 %
A edge shift from it: 2.10 meV
offset shift from it: 0.12 meV
all tests passed
```
